# Effective permittivity of a dielectric gap with plasma-damaged sidewalls

**Question**

I have a low-k dielectric between two parallel metal lines, and I am trying to estimate how much plasma damage raises the capacitance between them. The gap is 200 Å (20 nm) wide. Radicals from the plasma attacked both sidewalls of the dielectric before the metal went in, so the 30 Å next to each metal face now has \(k=4.5\). The 140 Å in the middle still has the original \(k=2.4\).

I wanted one effective permittivity for the whole gap, so I weighted each \(k\) by its thickness:

\[
\frac{60\times 4.5+140\times 2.4}{200}=3.03 .
\]

Then I began to doubt it. This formula seems to assume that every part of the dielectric feels the same electric field, and I don't see why that should be true when the field has to pass through one layer after another. But I also don't know what to put in its place.

So my questions are:

1. What is the correct effective permittivity for the line-to-line capacitance?
2. Is my average simply wrong, or is it the answer to some other problem?
3. Suppose a repair treatment brings the outer half of each damaged layer back to \(k=2.4\). Do I get back half of the increase?

**Answer**

Your doubt is justified: the layers do not feel the same field. What they share is the displacement field \(D\), and that changes the kind of average you need.

**What the effective permittivity has to reproduce**

Take the two metal faces as flat, parallel, and so tall and long compared with the gap that fringing at their edges can be neglected. Let \(x\) run from the face at higher potential, \(x=0\), to the face at lower potential, \(x=d\). By symmetry the field then points along \(x\) and depends on \(x\) alone. Each layer is treated as a uniform, linear, isotropic medium with a sharp boundary.

I use Hartree atomic units in the algebra, where \(4\pi\varepsilon_0=1\) and the elementary charge is 1. In these units

\[
D=kE,\qquad \nabla\cdot\mathbf D=4\pi\rho_{\rm free}.
\]

Let \(\sigma\) be the free charge per area on the face at \(x=0\). Draw a thin box of cross-section \(A\) with one end inside the metal and the other just inside the dielectric. The static field in the metal is zero, so flux leaves through the dielectric end alone. Gauss's law gives \(DA=4\pi\sigma A\), or

\[
\sigma=\frac{D}{4\pi}.
\]

Let \(U\) be the potential difference between the faces. Since \(E=-d\phi/dx\),

\[
U=\phi(0)-\phi(d)=\int_0^d E\,dx ,
\]

which is positive with this choice of axis.

If the gap were filled with one uniform material of permittivity \(k\), the field would be \(E=U/d\), and the charge would be \(\sigma=kU/(4\pi d)\). The effective permittivity of the real gap is the value of \(k\) that gives the same charge at the same potential difference:

\[
\sigma=\frac{k_{\rm eff}\,U}{4\pi d}
\quad\Longrightarrow\quad
k_{\rm eff}=\frac{4\pi\sigma d}{U}=\frac{D\,d}{U}.
\]

The last step used \(4\pi\sigma=D\). It remains to find \(U\) for a given \(D\).

**Why \(D\) is the shared quantity**

Assume there is no free charge inside the dielectric or at its internal boundaries. Within a layer, Gauss's law in one dimension reads

\[
\frac{dD}{dx}=4\pi\rho_{\rm free}=0,
\]

so \(D\) is constant there. A thin box drawn across a boundary between two layers encloses no free charge either, so the flux of \(D\) entering one end leaves through the other. Hence \(D\) has the same value in all the layers, and the field in layer \(i\) is

\[
E_i=\frac{D}{k_i}.
\]

The field is weaker where \(k\) is larger. The jump in \(E\) at a boundary comes from bound charge, the surface charge left by unequal polarization on the two sides. Bound charge is a source of \(E\) but not of \(D\).

**Adding the potential drops**

In a layer of thickness \(t_i\) the field is constant, so the potential drop is \(E_it_i\). The total is

\[
U=\sum_i E_i t_i=\sum_i\frac{D}{k_i}t_i
=D\sum_i\frac{t_i}{k_i}.
\]

Insert this into \(k_{\rm eff}=Dd/U\). The common factor \(D\) cancels:

\[
k_{\rm eff}=\frac{d}{\sum_i t_i/k_i},
\qquad\text{or}\qquad
\frac{d}{k_{\rm eff}}=\sum_i\frac{t_i}{k_i}.
\]

This is the rule for capacitors in series. Thicknesses divided by permittivities add up. The order of the terms in the sum is irrelevant, so one 60 Å damaged layer on a single side would give the same capacitance as 30 Å on each side.

For your gap, each damaged layer contributes \(30/4.5=6.6667\) Å, and the core contributes \(140/2.4=58.3333\) Å. Therefore

\[
\sum_i\frac{t_i}{k_i}
=2(6.6667)+58.3333
=71.6667\ \text{Å},
\]

\[
k_{\rm eff}=\frac{200}{71.6667}=\frac{120}{43}\approx 2.79 .
\]

That answers your first question. Relative to the undamaged value of 2.4, the permittivity has risen by about 16%. At fixed geometry the capacitance is proportional to \(k_{\rm eff}\), so it rises by the same percentage.

A two-dimensional finite-element solution for the potential, which does not use the series formula, gives the same value from the field energy. The charge on the metal face agrees as well. The values are in the numerical output below.

**What the field does inside the gap**

Let the potential difference correspond to an energy of 1 eV for a unit positive charge. I now give potentials as such energies, so that \(E\) and \(D\) are in eV/Å. The shared displacement field is

\[
D=\frac{U}{\sum_i t_i/k_i}
=\frac{1}{71.6667}
=0.013953\ \text{eV/Å}.
\]

Dividing by each permittivity gives the fields:

\[
E_{\rm damaged}=\frac{0.013953}{4.5}=0.00310\ \text{eV/Å},
\]

\[
E_{\rm core}=\frac{0.013953}{2.4}=0.00581\ \text{eV/Å}.
\]

Multiplying by the thicknesses gives the drops:

\[
0.003101\times30=0.093\ \text{eV in each damaged layer},
\]

\[
0.005814\times140=0.814\ \text{eV in the core}.
\]

The two damaged layers and the core together account for the full 1 eV. The damaged material fills 30% of the gap but takes less than 19% of the drop. Your average gave it a weight of 30%, as if its field were as strong as the field in the core.

The charge on the metal follows from \(\sigma=k_{\rm eff}U/(4\pi d)\). With \(U\) in eV, the atomic unit of charge squared must be restored as \(e^2=14.3996\) eV Å. The number of elementary charges per area is then

\[
\frac{\sigma}{e}=\frac{k_{\rm eff}U}{4\pi e^2d}
=\frac{2.7907\times1}{4\pi\times14.3996\times200}
=7.71\times10^{-5}\ \text{Å}^{-2}.
\]

In SI units this is \(1.24\times10^{-3}\) C/m².

The energy is divided in the same way as the potential drop. To see this, charge the gap gradually. Moving a further charge \(d\sigma'\) per area costs \(U'd\sigma'\), and \(U'\) is proportional to \(\sigma'\), so the total work per area is

\[
W=\int_0^\sigma U'\,d\sigma'=\frac12\sigma U .
\]

Now put in \(\sigma=D/4\pi\) and \(U=\sum_iE_it_i\):

\[
W=\sum_i\frac{D E_i}{8\pi}\,t_i .
\]

Each term is the energy density of a linear dielectric, \(DE_i/8\pi\), times the layer thickness. Since \(D\) is common, the energy share of a layer is \(E_it_i/U\), which is its share of the drop: 9.3% for each damaged layer and 81.4% for the core. At a given \(D\), the layer with the larger \(k\) stores less energy per volume. At a given \(E\) it would store more, which is why it matters which field is held in common.

**The problem your average does solve**

Turn the layers through a right angle, so that each one runs all the way from one metal face to the other. The field now points along the layers. Let the distance between the faces be \(L\), and let \(t_i\) be the width of layer \(i\) measured along the face.

Every layer now spans the same potential difference over the same distance. The uniform field \(E=U/L\) satisfies all the conditions: its component along each internal boundary is continuous, and no flux of \(D\) crosses those boundaries. So here \(E\) is common, while \(D_i=k_iE\) differs from layer to layer. The charge per area where layer \(i\) meets the metal is

\[
\sigma_i=\frac{D_i}{4\pi}=\frac{k_iU}{4\pi L}.
\]

Averaging over the face, whose total width is \(d=\sum_it_i\), gives

\[
\bar\sigma=\frac1d\sum_i\sigma_it_i
=\frac{U}{4\pi L}\,\frac{\sum_i k_it_i}{d}.
\]

Comparison with a uniform filling, \(\bar\sigma=k_\parallel U/(4\pi L)\), yields

\[
k_\parallel=\frac{\sum_i k_it_i}{d}=3.03 .
\]

So your average is right for capacitors in parallel, and it has been applied to a field in the wrong direction. The same finite-element method, with the layers turned, also gives 3.03.

The parallel value cannot be smaller than the series value. Write \(f\) for the damaged fraction of the thickness, \(k_d\) for the damaged permittivity and \(k_c\) for that of the core. The ratio of the two results is

\[
\frac{k_\parallel}{k_{\rm eff}}
=\bigl[fk_d+(1-f)k_c\bigr]
\left[\frac{f}{k_d}+\frac{1-f}{k_c}\right].
\]

Multiply out the brackets:

\[
\frac{k_\parallel}{k_{\rm eff}}
=f^2+(1-f)^2+f(1-f)\left(\frac{k_d}{k_c}+\frac{k_c}{k_d}\right).
\]

Since \(f^2+(1-f)^2=1-2f(1-f)\), this becomes

\[
\frac{k_\parallel}{k_{\rm eff}}
=1+f(1-f)\left(\frac{k_d}{k_c}+\frac{k_c}{k_d}-2\right)
=1+f(1-f)\frac{(k_d-k_c)^2}{k_dk_c}.
\]

The added term is never negative. It vanishes if the two permittivities are equal or if one material fills the gap. For small contrast it is of second order in \(k_d-k_c\), so the direction of the field then matters little. In your case the parallel formula is about 9% above the correct value. The error looks worse if you care about the damage itself: the predicted rise is \(3.03-2.40=0.63\) instead of \(2.79-2.40=0.39\).

**How bad can the damage get?**

Keep the thicknesses fixed and let \(k_d\) grow. The damaged layers contribute \(60/k_d\) Å to the sum, which tends to zero, while the core term stays:

\[
k_{\rm eff}\longrightarrow\frac{d}{t_c/k_c}
=\frac{200}{58.3333}=3.43 ,
\]

where \(t_c=140\) Å is the core thickness. In this limit the damaged layers carry no potential drop. Electrically, the metal faces have moved inward to the edges of the core, and the gap is 140 Å wide instead of 200 Å. For any finite \(k_d\) the sum is larger than the core term, so \(k_{\rm eff}\) stays below 3.43.

The parallel formula would instead grow without limit as \(k_d\) increases. That cannot be right for a field that must still cross an intact core.

**What half a repair gives back**

Let \(s\) be the total damaged thickness, both sides together. The remaining thickness \(d-s\) has permittivity \(k_c\), so

\[
\frac{d}{k_{\rm eff}}=\frac{s}{k_d}+\frac{d-s}{k_c}.
\]

Divide by \(d\) and collect the terms in \(s\):

\[
\frac1{k_{\rm eff}(s)}
=\frac1{k_c}-\frac{s}{d}\left(\frac1{k_c}-\frac1{k_d}\right)
=a-bs,
\]

with

\[
a=\frac1{k_c},\qquad
b=\frac1d\left(\frac1{k_c}-\frac1{k_d}\right)>0 .
\]

It is the inverse of \(k_{\rm eff}\) that is linear in the damaged thickness, not \(k_{\rm eff}\) itself. The rise above the undamaged value is

\[
k_{\rm eff}(s)-k_c=\frac1{a-bs}-\frac1a
=\frac{bs}{a(a-bs)}
=k_c\,b\,s\,k_{\rm eff}(s).
\]

The last form uses \(1/a=k_c\) and \(1/(a-bs)=k_{\rm eff}(s)\). Now compare the rise at \(s/2\) with the rise at \(s\). The constants \(k_c\) and \(b\) cancel:

\[
\frac{k_{\rm eff}(s/2)-k_c}{k_{\rm eff}(s)-k_c}
=\frac12\,\frac{k_{\rm eff}(s/2)}{k_{\rm eff}(s)}<\frac12 .
\]

The inequality holds because less damage means a smaller \(k_{\rm eff}\) when \(k_d>k_c\). Less than half of the rise remains, so repairing half of the damaged thickness removes more than half of it.

For your numbers, 15 Å of damage remains on each side, 30 Å in total. The other 170 Å has \(k=2.4\):

\[
k_{\rm eff}=\frac{200}{30/4.5+170/2.4}=2.58 .
\]

The part of the rise that has been removed is

\[
\frac{2.7907-2.5806}{2.7907-2.4}\approx0.54 .
\]

So you get back about 54% of the increase. The parallel formula would have given half, because it is linear in \(s\). The first angstroms repaired are worth more than the last ones: the slope

\[
\frac{dk_{\rm eff}}{ds}=\frac{b}{(a-bs)^2}=b\,k_{\rm eff}^2
\]

is largest when the damage is thickest.

It makes no difference to this result that the repaired part lies next to the metal and the remaining damage is buried behind it. What counts is the total thickness at each permittivity. Full recovery of the repaired part to 2.4 is an assumption. If it recovers to some intermediate value, give it its own term in the sum.

**When the series formula needs changing**

- If the damage fades gradually into the core, there is no sharp boundary. As long as \(k\) depends on \(x\) alone, \(D\) is still constant, and \(U=\int_0^d D\,dx/k(x)\). The sum becomes an integral:

\[
\frac{d}{k_{\rm eff}}=\int_0^d\frac{dx}{k(x)} .
\]

- If charge is trapped in the dielectric, \(dD/dx=4\pi\rho_{\rm free}\) is no longer zero, and \(D\) varies across the gap. For a charge density that depends on \(x\) alone, \(D(x)=4\pi\sigma+4\pi\int_0^x\rho_{\rm free}\,dx'\). Dividing by \(k(x)\) and integrating gives

\[
U=4\pi\sigma\sum_i\frac{t_i}{k_i}+U_0,\qquad
U_0=4\pi\int_0^d\frac{dx}{k(x)}\int_0^x\rho_{\rm free}(x')\,dx' .
\]

  If the trapped charge stays fixed when the voltage changes, \(U_0\) is a constant. Unless \(U_0\) happens to be zero, the ratio \(\sigma/U\) is then no longer the capacitance per area, but the change of \(\sigma\) per change of \(U\) still follows the series formula. If the trapped charge moves or changes in amount with the voltage, \(U_0\) will in general change too, and the series formula alone then no longer suffices.

- If the lines are not tall compared with their spacing, part of the field leaves the gap through its top and bottom. That field is not perpendicular to the layers throughout, and neither the series nor the parallel formula covers it. You then need a two- or three-dimensional solution for the actual cross-section.

- The values 4.5 and 2.4 are inputs here. If the dielectric is a silica-based material containing methyl groups, for example, radicals can remove these groups from the sidewall, and polar groups and absorbed water can then raise \(k\). The electrostatics does not predict by how much. It also treats a layer only 30 Å thick as a continuous medium with a single permittivity, which is part of the model.

Within that model, use 2.79 for the capacitance between the two faces, and keep 3.03 for a field that runs along the layers.

## Computed results

```
Gap width: 200 angstrom
Damaged layer thickness, each: 30 angstrom
Core thickness: 140 angstrom
Damaged k: 4.5 (dimensionless)
Core k: 2.4 (dimensionless)
Energy difference per unit charge: 1.0 eV
e^2: 14.3996 eV angstrom
t/k of each damaged layer: 6.6667 angstrom
t/k of core: 58.3333 angstrom
Sum of t/k: 71.6667 angstrom
k_eff exact fraction: 120/43 (dimensionless)
k_eff from layer formula: 2.7907 (dimensionless)
k_eff from finite elements: 2.7907 (dimensionless)
Rise over core k: 16.28 percent
Common D = k E, per unit charge: 0.013953 eV/angstrom
Drop in each damaged layer: 0.0930 eV
Drop in core: 0.8140 eV
Field in damaged layers: 0.003101 eV/angstrom
Field in core: 0.005814 eV/angstrom
Energy share of each damaged layer: 9.30 percent
Energy share of core: 81.40 percent
Plate charge per area: 7.7112e-05 e/angstrom^2
Plate charge per area, converted: 1.2355e-03 C/m^2
Field energy per area: 3.8556e-05 eV/angstrom^2
k for field along layers, formula: 3.0300 (dimensionless)
k for field along layers, finite elements: 3.0300 (dimensionless)
k_eff limit for very large damaged k: 3.4286 (dimensionless)
Damaged thickness left per side after repair: 15 angstrom
k_eff after half repair: 2.5806 (dimensionless)
Part of the rise removed by half repair: 53.76 percent
```
